# Magnetic and Quadrupole Hyperfine Constants of an LS Term: a numerical check

```python
"""Hyperfine constants of an LS term and Casimir's quadrupole formula.

Result under test, with X = L.J, Y = S.J, W = L.S in a level J:
  A = [a_l X + a_sd kappa (3 W X - L(L+1) Y) + a_c Y] / (J(J+1))
  B = -b_q eta [3X(2X-1) - 2L(L+1)J(J+1)] / ((J+1)(2J+3))
  E(F) = A K/2 + B [1.5K(K+1) - 2I(I+1)J(J+1)] / (4I(2I-1)J(2J-1))
  K = F(F+1) - I(I+1) - J(J+1); the B term is present only for I, J >= 1
a_l, a_sd, a_c: orbital, spin-dipolar, contact parameters; b_q: quadrupole
parameter; kappa, eta: angular factors of the term, fixed by its state with
M_L = L, M_S = S. The formulas are compared with Slater-determinant matrices,
numerical Biot-Savart fields and diagonalization of the coupled problem.
"""
from itertools import combinations, product
from math import factorial, pi, sqrt
import numpy as np
from scipy import constants as sc
from scipy.linalg import block_diag
from scipy.special import lpmv


# ---------- formulas under test ----------
def scalar_products(L, S, J):
    l2, s2, j2 = L*(L+1), S*(S+1), J*(J+1)
    return (j2+l2-s2)/2, (j2+s2-l2)/2, (j2-l2-s2)/2


def magnetic_factors(L, S, J, kappa):
    """Coefficients of a_l, a_sd and a_c in A(J)."""
    X, Y, W = scalar_products(L, S, J)
    return np.array([X, kappa*(3*W*X - L*(L+1)*Y), Y])/(J*(J+1))


def quadrupole_factor(L, S, J, eta):
    """Expectation value of sum(3cos^2-1) in the state M_J = J."""
    X = scalar_products(L, S, J)[0]
    return eta*(3*X*(2*X-1) - 2*L*(L+1)*J*(J+1))/((J+1)*(2*J+3))


def level_factors(I, J, F):
    """K and the factor that multiplies B."""
    K = F*(F+1) - I*(I+1) - J*(J+1)
    casimir = (1.5*K*(K+1) - 2*I*(I+1)*J*(J+1))/(4*I*(2*I-1)*J*(2*J-1))
    return K, casimir


def hund_factors(l, n, L, S):
    extra = n if n < 2*l+1 else n-(2*l+1)
    common = (2*l-1)*(2*l+3)*(2*L-1)
    return -(2*l+1-4*S)/(S*common), -2*(2*l+1-2*extra)/common


# ---------- fields from their definition ----------
def space_grid(r_max):
    t, wt = np.polynomial.legendre.leggauss(80)
    u, wu = np.polynomial.legendre.leggauss(20)
    phi = 2*pi*np.arange(8)/8
    r, c, p = np.meshgrid(r_max*(t+1)/2, u, phi, indexing="ij")
    weight = (wt*r_max/2)[:, None, None]*wu[None, :, None]*(2*pi/8)*r**2
    s = np.sqrt(1-c**2)
    return np.array([r*s*np.cos(p), r*s*np.sin(p), r*c]), r, c, weight


def gradient(function, x, step=1e-4):
    result = []
    for a in range(3):
        d = np.zeros((3, 1, 1, 1))
        d[a] = step
        result.append((function(x+d)-function(x-d))/(2*step))
    return np.array(result)


def spin_density(x):
    return np.exp(-np.sum(x**2, axis=0))*(1+x[2]**2)


def orbital_2p(x):
    r = np.sqrt(np.sum(x**2, axis=0))
    return (x[0]+1j*x[1])*np.exp(-r/2)/(8*sqrt(pi))


# Magnetization along z: its curl is the current that makes the field.
x, r, c, w = space_grid(8.0)
g = gradient(spin_density, x)
field_from_current = -np.sum(w*(x[0]*g[0]+x[1]*g[1])/r**3)
dipolar_part = np.sum(w*spin_density(x)*(3*c**2-1)/r**3)
contact_part = 8*pi/3*spin_density(np.zeros(3))
assert abs(dipolar_part) > 0.1
assert abs(field_from_current-dipolar_part-contact_part) < 1e-5

# Orbital current of a hydrogenic 2p state with m = 1, atomic units.
x, r, c, w = space_grid(60.0)
psi = orbital_2p(x)
current = np.imag(np.conj(psi)*gradient(orbital_2p, x))
orbital_field = np.sum(w*(current[1]*x[0]-current[0]*x[1])/r**3)
inverse_cube = np.sum(w*np.abs(psi)**2/r**3)
assert abs(orbital_field-inverse_cube) < 1e-6

# Electron and a symmetric pair of half charges: energy beyond monopole.
electron = np.array([0.7, -1.1, 1.6])
charge = np.array([0.01, 0.012, 0.02])
distance = np.linalg.norm(electron)
energy = 1/distance - 0.5*(1/np.linalg.norm(electron-charge)
                          + 1/np.linalg.norm(electron+charge))
n = electron/distance
hessian = -(3*np.outer(n, n)-np.eye(3))/distance**3
moment = 3*np.outer(charge, charge)-charge@charge*np.eye(3)
assert abs(energy/(np.sum(hessian*moment)/6)-1) < 2e-3


# ---------- one-electron and many-electron matrices ----------
def angular_momentum(j):
    m = np.arange(j, -j-1, -1)
    up = np.diag(np.sqrt(j*(j+1)-m[1:]*(m[1:]+1)), 1)
    return np.array([(up+up.T)/2, (up-up.T)/2j, np.diag(m)], dtype=complex)


def direction_tensor(l):
    """Matrices of 3 n_a n_b - delta_ab by quadrature over the sphere."""
    u, wu = np.polynomial.legendre.leggauss(12)
    phi = 2*pi*np.arange(16)/16
    c, p = (v.ravel() for v in np.meshgrid(u, phi, indexing="ij"))
    weight = np.repeat(wu, 16)*2*pi/16
    s = np.sqrt(1-c**2)
    n = np.array([s*np.cos(p), s*np.sin(p), c])
    harmonics = []
    for m in range(l, -l-1, -1):
        k = abs(m)
        norm = sqrt((2*l+1)/(4*pi)*factorial(l-k)/factorial(l+k))
        y = norm*lpmv(k, l, c)*np.exp(1j*k*p)
        harmonics.append(y if m >= 0 else (-1)**k*np.conj(y))
    Y = np.array(harmonics)
    return np.array([[(np.conj(Y)*weight*(3*n[a]*n[b]-(a == b)))@Y.T
                      for b in range(3)] for a in range(3)])


def one_electron(shells):
    spin = angular_momentum(0.5)
    two = np.eye(2)
    size = sum(2*l+1 for l in shells)
    Lm = np.array([block_diag(*[np.kron(angular_momentum(l)[a], two)
                                for l in shells]) for a in range(3)])
    Sm = np.array([np.kron(np.eye(size), spin[a]) for a in range(3)])
    tensors = [direction_tensor(l) for l in shells]
    Q = np.array([[block_diag(*[np.kron(t[a, b], two) for t in tensors])
                   for b in range(3)] for a in range(3)])
    T = np.array([sum(Q[a, b]@Sm[b] for b in range(3)) for a in range(3)])
    at_nucleus = block_diag(*[np.eye(2*(2*l+1))*(l == 0) for l in shells])
    C = np.array([at_nucleus@Sm[a] for a in range(3)])
    return Lm, Sm, T, C, Q


class Configuration:
    """All determinants with given numbers of electrons in given shells."""

    def __init__(self, shells, occupation):
        Lm, Sm, T, C, Q = one_electron(shells)
        choices, start = [], 0
        for l, number in zip(shells, occupation):
            stop = start+2*(2*l+1)
            choices.append(list(combinations(range(start, stop), number)))
            start = stop
        dets = [sum(parts, ()) for parts in product(*choices)]
        index = {d: i for i, d in enumerate(dets)}
        moves = []
        for column, d in enumerate(dets):
            for place, q in enumerate(d):
                rest = d[:place]+d[place+1:]
                for p in range(start):
                    if p in rest:
                        continue
                    new = tuple(sorted(rest+(p,)))
                    if new in index:
                        sign = (-1)**(place+new.index(p))
                        moves.append((index[new], column, p, q, sign))
        row, col, p, q, sign = np.array(moves).T

        def lift(h):
            M = np.zeros((len(dets), len(dets)), dtype=complex)
            np.add.at(M, (row, col), sign*h[p, q])
            return M

        self.L, self.S, self.T, self.C = (
            np.array([lift(h) for h in ops]) for ops in (Lm, Sm, T, C))
        self.Q = np.array([[lift(Q[a, b]) for b in range(3)]
                           for a in range(3)])
        self.J = self.L+self.S
        self.L2, self.S2, self.J2 = (
            sum(v@v for v in ops) for ops in (self.L, self.S, self.J))

    def states(self, conditions):
        """Common eigenvectors of the listed (operator, eigenvalue) pairs."""
        one = np.eye(len(self.L2))
        total = sum((op-value*one)@(op-value*one)
                    for op, value in conditions)
        values, vectors = np.linalg.eigh(total)
        return vectors[:, values < 1e-8]

    def term(self, L, S):
        return [(self.L2, L*(L+1)), (self.S2, S*(S+1))]


def inside(vectors, operator):
    return vectors.conj().T@operator@vectors


# shells, occupation, L, S, whether it is a Hund ground term of one shell
cases = [([1], [1], 1, 0.5, True), ([2], [1], 2, 0.5, True),
         ([1], [2], 1, 1.0, True), ([2], [2], 3, 1.0, True),
         ([2], [2], 1, 1.0, False), ([2], [3], 3, 1.5, True),
         ([2], [3], 5, 0.5, False), ([2], [7], 3, 1.5, True),
         ([2], [8], 3, 1.0, True), ([2, 0], [2, 1], 3, 1.5, False)]
largest_error = 0.0
levels_tested = 0
for shells, occupation, L, S, is_hund in cases:
    conf = Configuration(shells, occupation)
    top = conf.states(conf.term(L, S)+[(conf.L[2], L), (conf.S[2], S)])
    assert top.shape[1] == 1
    kappa = inside(top, conf.T[2])[0, 0].real/(L*(2*L-1)*S)
    eta = inside(top, conf.Q[2, 2])[0, 0].real/(L*(2*L-1))
    contact = inside(top, conf.C[2])[0, 0].real/S
    if is_hund:
        expected = hund_factors(shells[0], occupation[0], L, S)
        assert np.allclose([kappa, eta], expected, atol=1e-10)
    if shells == [2, 0]:
        assert abs(contact-1/(2*S)) < 1e-10  # one unpaired s electron
    for J in np.arange(abs(L-S), L+S+0.5):
        if J == 0:
            continue
        V = conf.states(conf.term(L, S)+[(conf.J2, J*(J+1))])
        assert V.shape[1] == round(2*J+1)
        f = magnetic_factors(L, S, J, kappa)
        for a in range(3):
            Ja = inside(V, conf.J[a])
            for op, factor in ((conf.L, f[0]), (conf.T, f[1]),
                               (conf.S, f[2]), (conf.C, contact*f[2])):
                error = np.max(np.abs(inside(V, op[a])-factor*Ja))
                largest_error = max(largest_error, error)
        if sum(occupation) == 1:
            assert abs(f[0]+f[1]-L*(L+1)/(J*(J+1))) < 1e-10
        if J >= 1:
            Jz = inside(V, conf.J[2])
            shape = 3*Jz@Jz-J*(J+1)*np.eye(len(Jz))
            factor = quadrupole_factor(L, S, J, eta)/(J*(2*J-1))
            error = np.max(np.abs(inside(V, conf.Q[2, 2])-factor*shape))
            largest_error = max(largest_error, error)
        levels_tested += 1
assert largest_error < 1e-8

# ---------- worked example: model d^2 3F term ----------
L, S, I = 3, 1.0, 2.5
g_I, Q_barn = 0.80, 0.30
r3_orbital, r3_dipolar, r3_quadrupole = 2.0, 2.2, 2.1   # a0^-3
spin_density_nucleus = -0.10                             # a0^-3, M_S = S
fine_structure = 3.0e6                                   # MHz
a0 = sc.physical_constants["Bohr radius"][0]
mu_B = sc.physical_constants["Bohr magneton"][0]
mu_N = sc.physical_constants["nuclear magneton"][0]
P = sc.mu_0/(4*pi)*2*mu_B*mu_N/(a0**3*sc.h)/1e6
P_Q = sc.e**2*1e-28/(4*pi*sc.epsilon_0*a0**3*sc.h)/1e6
a_l, a_sd = P*g_I*r3_orbital, P*g_I*r3_dipolar
a_c = P*g_I*8*pi/3*spin_density_nucleus/(2*S)
b_q = P_Q*Q_barn*r3_quadrupole
kappa, eta = hund_factors(2, 2, L, S)
parameters = np.array([a_l, a_sd, a_c])

# Nuclear matrices from a proton in a d5/2 orbit, scaled to unit moment.
proton = Configuration([2], [1])
N = proton.states([(proton.J2, I*(I+1))])
spin_I = np.array([inside(N, proton.J[a]) for a in range(3)])
nuclear_Q = np.array([[inside(N, proton.Q[a, b]) for b in range(3)]
                      for a in range(3)])
stretched = proton.states([(proton.J2, I*(I+1)), (proton.J[2], I)])
nuclear_Q = nuclear_Q/inside(stretched, proton.Q[2, 2])[0, 0].real

conf = Configuration([2], [2])


def hyperfine_matrix(V):
    H = 0
    for a in range(3):
        electronic = a_l*conf.L[a]+a_sd*conf.T[a]+a_c*conf.S[a]
        H = H+np.kron(inside(V, electronic), spin_I[a])
        for b in range(3):
            H = H-b_q/6*np.kron(inside(V, conf.Q[a, b]), nuclear_Q[a, b])
    return H


A, B, parts, first_order = {}, {}, {}, {}
level_error = 0.0
for J in (2, 3, 4):
    parts[J] = magnetic_factors(L, S, J, kappa)*parameters
    A[J] = parts[J].sum()
    B[J] = -b_q*quadrupole_factor(L, S, J, eta)
    predicted = []
    for F in np.arange(abs(J-I), J+I+0.5):
        K, casimir = level_factors(I, J, F)
        predicted += [A[J]*K/2+B[J]*casimir]*round(2*F+1)
    first_order[J] = np.sort(predicted)
    V = conf.states(conf.term(L, S)+[(conf.J2, J*(J+1))])
    direct = np.linalg.eigvalsh(hyperfine_matrix(V))
    level_error = max(level_error, np.max(np.abs(direct-first_order[J])))
assert level_error < 1e-6

# Error of the first-order treatment for J = 2, with all J levels coupled.
V = conf.states(conf.term(L, S))
assert V.shape[1] == round((2*L+1)*(2*S+1))
H_hfs = hyperfine_matrix(V)
L_dot_S = np.kron(inside(V, sum(conf.L[a]@conf.S[a] for a in range(3))),
                  np.eye(len(spin_I[0])))


def second_order_shift(strength):
    values = np.linalg.eigvalsh(strength*L_dot_S+H_hfs)
    count = len(first_order[2])
    base = strength*scalar_products(L, S, 2)[2]
    return np.max(np.abs(values[:count]-base-first_order[2]))


shift = second_order_shift(fine_structure)
shift_double = second_order_shift(2*fine_structure)
assert shift < 1.0
assert abs(shift/shift_double-2) < 0.02

print(f"Levels J tested with determinants: {levels_tested}")
print(f"Largest matrix-element error: {largest_error:.1e}")
print(f"Model: L = {L}, S = {S:.0f}, I = {I}")
print(f"g_I = {g_I:.2f}, Q = {Q_barn:.2f} barn")
print(f"<r^-3> orbital = {r3_orbital:.1f} a0^-3")
print(f"<r^-3> dipolar = {r3_dipolar:.1f} a0^-3")
print(f"<r^-3> quadrupole = {r3_quadrupole:.1f} a0^-3")
print(f"Spin density at nucleus = {spin_density_nucleus:.2f} a0^-3")
print(f"Magnetic prefactor P = {P:.4f} MHz a0^3")
print(f"Quadrupole prefactor = {P_Q:.4f} MHz a0^3/barn")
print(f"a_l = {a_l:.3f} MHz")
print(f"a_sd = {a_sd:.3f} MHz")
print(f"a_c = {a_c:.3f} MHz")
print(f"b_q = {b_q:.3f} MHz")
print(f"kappa = {kappa:.6f}, eta = {eta:.6f}")
for J in (2, 3, 4):
    X, Y, W = scalar_products(L, S, J)
    f = magnetic_factors(L, S, J, kappa)
    print(f"J={J}: L.J = {X:.0f}, S.J = {Y:.0f}, L.S = {W:.0f}")
    print(f"J={J}: factors l, sd, c = {f[0]:.5f}, {f[1]:.5f}, {f[2]:.5f}")
    print(f"J={J}: parts l, sd, c = {parts[J][0]:.3f}, "
          f"{parts[J][1]:.3f}, {parts[J][2]:.3f} MHz")
    print(f"J={J}: B/b_q = {B[J]/b_q:.5f}")
    print(f"J={J}: A = {A[J]:.3f} MHz, B = {B[J]:.3f} MHz")
print("Levels of J=2: F, K, Casimir factor, AK/2, B part, E (MHz)")
for F in np.arange(abs(2-I), 2+I+0.5):
    K, casimir = level_factors(I, 2, F)
    print(f"{F:.1f} {K:.1f} {casimir:.5f} {A[2]*K/2:.3f} "
          f"{B[2]*casimir:.3f} {A[2]*K/2+B[2]*casimir:.3f}")
print(f"Largest level error, formula vs matrix: {level_error:.1e} MHz")
print(f"Spin-orbit constant of the term = {fine_structure:.1e} MHz")
print(f"Largest second-order shift, J=2: {shift:.4f} MHz")
print(f"Same, fine structure doubled: {shift_double:.4f} MHz")
print("OK")
```

Printed output:

```
Levels J tested with determinants: 28
Largest matrix-element error: 3.4e-14
Model: L = 3, S = 1, I = 2.5
g_I = 0.80, Q = 0.30 barn
<r^-3> orbital = 2.0 a0^-3
<r^-3> dipolar = 2.2 a0^-3
<r^-3> quadrupole = 2.1 a0^-3
Spin density at nucleus = -0.10 a0^-3
Magnetic prefactor P = 95.4107 MHz a0^3
Quadrupole prefactor = 234.9648 MHz a0^3/barn
a_l = 152.657 MHz
a_sd = 167.923 MHz
a_c = -31.972 MHz
b_q = 148.028 MHz
kappa = -0.009524, eta = -0.019048
J=2: L.J = 8, S.J = -2, L.S = -4
J=2: factors l, sd, c = 1.33333, 0.11429, -0.33333
J=2: parts l, sd, c = 203.543, 19.191, 10.657 MHz
J=2: B/b_q = 0.19592
J=2: A = 233.391 MHz, B = 29.001 MHz
J=3: L.J = 11, S.J = 1, L.S = -1
J=3: factors l, sd, c = 0.91667, 0.03571, 0.08333
J=3: parts l, sd, c = 139.936, 5.997, -2.664 MHz
J=3: B/b_q = 0.21429
J=3: A = 143.269 MHz, B = 31.720 MHz
J=4: L.J = 15, S.J = 5, L.S = 3
J=4: factors l, sd, c = 0.75000, -0.03571, 0.25000
J=4: parts l, sd, c = 114.493, -5.997, -7.993 MHz
J=4: B/b_q = 0.28571
J=4: A = 100.502 MHz, B = 42.294 MHz
Levels of J=2: F, K, Casimir factor, AK/2, B part, E (MHz)
0.5 -14.0 0.70000 -1633.740 20.301 -1613.439
1.5 -11.0 0.25000 -1283.653 7.250 -1276.402
2.5 -6.0 -0.25000 -700.174 -7.250 -707.425
3.5 1.0 -0.42500 116.696 -12.326 104.370
4.5 10.0 0.25000 1166.957 7.250 1174.207
Largest level error, formula vs matrix: 3.2e-12 MHz
Spin-orbit constant of the term = 3.0e+06 MHz
Largest second-order shift, J=2: 0.0177 MHz
Same, fine structure doubled: 0.0088 MHz
OK
```
